Local-field factors in χ(2) and χ(3): limits, scaling, and liquid N₂ versus gas-phase γ

A molecule in a dense medium is driven by a local field that differs from the macroscopic field E. This page derives the resulting factors in the nonlinear susceptibilities, finds how they scale, and compares a liquid with a gas of the same molecules.

1. Result and conventions

SI units are used throughout. N is the number of molecules per volume, α the linear polarizability, β and γ the second- and third-order hyperpolarizabilities. With complex field amplitudes,

  molecule: p(ω₄) = K γ E_loc(ω₁) E_loc(ω₂) E_loc(ω₃)
  medium: P(ω₄) = ε₀ K χ(3) E(ω₁) E(ω₂) E(ω₃)

where ω₄ = ω₁ + ω₂ + ω₃. The same counting factor K stands in both lines and cancels. If γ′ is defined by p = γ′E³/6 for a static field, then γ′ = 6γ. The second-order convention is the same, with β and two input fields. The results are

  χ(2) = (N/ε₀) f(ω₃) f(ω₁) f(ω₂) β, with ω₃ = ω₁ + ω₂
  χ(3) = (N/ε₀) f(ω₄) f(ω₁) f(ω₂) f(ω₃) γ, for β = 0
  f(ω) = [ε(ω) + 2]/3

with ε the relative permittivity. Section 6 gives the extra term in χ(3) for β ≠ 0. An N₂ molecule has an inversion centre, so its β vanishes and the four-factor form applies.

Premises:
• The molecules are point dipoles, on cubic sites or in a fluid with a spherically symmetric mean surrounding.
• Each neighbour carries the mean dipole, and the wavelength is long compared with the molecular spacing.
• The mean linear response is isotropic. In the fluid, α and γ are orientational averages, and the orientations stay random in the field.
• α and γ are the same in gas and liquid.

2. Where the factors come from

Draw a sphere around one molecule, large compared with the spacing and small compared with the wavelength. The medium outside leaves bound charge on the spherical surface, whose field at the centre is

  (P/ε₀) · ½ ∫₀^π cos²θ sin θ dθ = P/(3ε₀).

The dipoles inside contribute a sum over (3z² − r²)/r⁵. On cubic sites the sums of x²/r⁵, y²/r⁵ and z²/r⁵ are equal, so this contribution vanishes. In the fluid it vanishes by the angular average. Hence

  E_loc = E + P/(3ε₀).

In linear response P = NαE_loc. Define the dimensionless density

  x(ω) = Nα(ω)/(3ε₀).

Then E_loc = fE with f = 1/(1 − x), and ε = (1 + 2x)/(1 − x). Eliminating x gives f = (ε + 2)/3. This supplies one factor for each input field.

At the output frequency, let P_d = N K γ E_loc(ω₁)E_loc(ω₂)E_loc(ω₃) be the directly driven nonlinear polarization. Its own local field polarizes the molecules linearly as well:

  P = Nα(ω₄)[E(ω₄) + P/(3ε₀)] + P_d
  P = f(ω₄)[Nα(ω₄)E(ω₄) + P_d].

The first term is the ordinary linear polarization. The second is the nonlinear source, multiplied by f(ω₄). That is the fourth factor.

3. Dimensional analysis

For equal frequencies and β = 0, the coefficient χ(3) can depend on N, α, γ and ε₀. Together with χ(3) these are five quantities. Their units are built from three independent ones: metre, volt and coulomb. Two dimensionless groups remain:

  Φ = ε₀χ(3)/(Nγ) and x = Nα/(3ε₀).

So χ(3) = (Nγ/ε₀) Φ(x). Dimensional analysis leaves Φ open; Section 2 gives Φ = (1 − x)⁻⁴. With four different frequencies, Φ is the product of the four factors f. The group Φ is also the ratio of the apparent hyperpolarizability ε₀χ(3)/N to γ.

4. Density: from gas to dense medium

Small x. Expanding the product gives Φ = 1 + x₁ + x₂ + x₃ + x₄ + …, where xⱼ = x(ωⱼ). For equal frequencies,

  Φ = 1 + 4x + 10x² + …

The leading law is χ(3) ∝ N, and the first correction to χ(3) is proportional to N². For χ(2) the corresponding factor is 1 + 3x + ….

Local exponent. Differentiating ln χ(3) at fixed α and γ gives

  d ln χ(3)/d ln N = 1 + Σⱼ xⱼ/(1 − xⱼ) = 1 + Σⱼ (εⱼ − 1)/3.

For equal frequencies this is (1 + 3x)/(1 − x). It passes through 2 at x = 1/5, where ε = 7/4. There χ(3) grows locally as N².

Large ε. As x approaches 1 from below, ε grows without bound in this model, and

  Φ = (ε/3)⁴ (1 + 8/ε + …).

In terms of the distance δ = 1 − x, the susceptibility is χ(3) = (3γ/α) δ⁻⁴ (1 − δ).

Crossover. The two leading forms, Φ = 1 and Φ = (ε/3)⁴, meet at ε = 3, which is x = 2/5. At the same x, the terms 4x and 10x² are equal. The full factor there is 7.72, so neither leading form may be used alone at this point. A doubling of the apparent γ comes earlier, at x = 1 − 2^(−1/4) = 0.159.

5. Frequency: far below, near and above resonance

Take an undamped oscillator model, α(ω) = α₀/(1 − u²), with u = ω/ω₀. Let x₀ and f₀ = 1/(1 − x₀) be the static values, with 0 < x₀ < 1. Then

  f(ω) = f₀ (1 − u²)/(1 − f₀u²).

Small u. Expansion gives f = f₀[1 + (f₀ − 1)u² + …]. Each field contributes its own squared frequency. For third-harmonic generation the three inputs give 3u² and the output gives 9u², so

  f(3ω) f(ω)³ = f₀⁴ [1 + 12(f₀ − 1)u² + …].

When all four frequencies have magnitude ω, the 12 is replaced by 4.

Near resonance. The pole of f lies at u = √(1 − x₀), below the molecular resonance u = 1. Between these two values f is negative, and at u = 1 it is zero. If γ contains a simple factor 1/(1 − u²) for one of its fields, the product is

  f(ω)/(1 − u²) = f₀/(1 − f₀u²).

The zero of f cancels the molecular pole, and the resonance of χ(3) appears at ω₀√(1 − x₀). For third-harmonic generation the output factor reaches this pole first, at u = √(1 − x₀)/3. This is the crossover that ends the low-frequency expansion.

Large u. While the wavelength remains long compared with the spacing, f = 1 − x₀/u² + …. The local-field factor then reduces the response slightly and tends to 1.

6. Field strength and nonzero β

Now let the fields be static and parallel to one axis, and let the molecular response stop at γ.

Feedback of the cubic dipole. For β = 0, solving E_loc = E + P/(3ε₀) order by order gives

  P = NαfE + Nγf⁴E³ + (N²γ²/ε₀)f⁷E⁵ + …

The third term arises although the molecule has no fifth-order coefficient. The ratios of successive terms are

  P₃/P₁ = f³γE²/α
  P₅/P₃ = f³NγE²/ε₀ = 3x · P₃/P₁.

For positive γ, the first ratio reaches 1 at E_a = √[α/(γf³)] and the second at E_b = √[ε₀/(Nγf³)]. Well below both fields, the cubic law holds with the small correction P₅/P₃.

Molecules with β ≠ 0. Let them be aligned so that the second-order dipole also lies along the axis. Its field mixes with the linear local field in a second step:

  χ(3) = (N/ε₀) f⁴ [γ + 2fNβ²/(3ε₀)].

For positive γ the two terms are equal at β_c = √[3ε₀γ/(2fN)]. For β well below β_c the four-factor law returns, with relative correction (β/β_c)². For β well above it, the second term leads: χ(3) = 2N²f⁵β²/(3ε₀²). It carries five factors f and an explicit N².

7. Numbers for a model of liquid and gaseous N₂

The molecules have mass 28 amu. The following are assumed model parameters: liquid mass density 800 kg/m³, static polarizability volume α₀/(4πε₀) = 1.7 Å³, γ = 10⁻⁶² C m⁴/V³, and resonance energy ħω₀ = 15 eV. The gas is ideal, at 300 K and 100 kPa. The results below belong to this model.

Static response | gas | liquid
N (m⁻³) | 2.41 × 10²⁵ | 1.72 × 10²⁸
x | 1.72 × 10⁻⁴ | 0.123
ε − 1 | 5.16 × 10⁻⁴ | 0.419
Φ − 1 | 6.88 × 10⁻⁴ | 0.687
χ(3) (m²/V²) | 2.73 × 10⁻²⁶ | 3.28 × 10⁻²³

The density ratio liquid/gas is 712.7, while the ratio of χ(3) is 1201. The difference comes from the local-field factors. Dividing the liquid's ε₀χ(3) by N without correction would give an apparent γ of 1.69 × 10⁻⁶² C m⁴/V³, which is 1.69 times the assumed molecular value.

Where the liquid lies. Its local density exponent is 1.56, between the dilute value 1 and the value 2. The apparent γ would double at 1.30 times the liquid density, and the exponent would reach 2 at 1.63 times that density. In the gas, the leading correction 4x reaches 1 percent at a pressure of 1.45 MPa at the same temperature.

Third harmonic. At a vacuum wavelength of 1000 nm, u = 0.0827. The product f(3ω)f(ω)³ in the liquid is 1.707, against the static 1.687. Their ratio is 1.0121; the leading correction predicts 1.0114. The output factor reaches its pole at an input photon energy of 4.68 eV.

Field scales. In the liquid, E_a = 1.13 × 10¹¹ V/m and E_b = 1.86 × 10¹¹ V/m. At a static field of 10⁹ V/m, the feedback correction P₅/P₃ is 2.88 × 10⁻⁵. For aligned model molecules with the same N, α and γ but nonzero β, the crossover would be β_c = 2.60 × 10⁻⁵¹ C m³/V².

8. Using the result

To obtain γ from a liquid measurement under the premises above:

1. Fix the convention for K and for γ.
2. Find ε at each input frequency and at the output frequency.
3. Form the four factors (ε + 2)/3 and multiply them to obtain Φ.
4. Calculate γ = ε₀χ(3)/(NΦ).

If Φ is calculated from α instead, a small relative error in α changes Φ by 4x/(1 − x) times that error for equal frequencies. In the model liquid this multiplier is 0.559. At fixed χ(3), the inferred γ changes by the same relative amount with the opposite sign.